\section*{Ground-Energy Shift from One Missing Monolayer in a Hard-Wall GaAs Well}

\section{Problem}

An electron in a GaAs channel is confined along $z$ between two impenetrable walls a distance $L=10$ nm apart. Its effective mass is $m=0.067\,m_0$, where $m_0$ is the free-electron mass. The band is taken as parabolic and isotropic, and the potential between the walls is zero, so energies are measured from the GaAs conduction-band edge.

Over a wide area one monolayer of GaAs, of thickness $d=0.283$ nm, is missing, and barrier material takes its place. Show that the ground energy of the confined motion is higher there by about 3.3 meV. Estimate the shift by scaling first, then calculate it without approximation within the model, and compare the two. Finally, decide what the shift means for an electron moving along a rough channel, and how far it survives in a well with barriers of finite height.

\section{First estimate by scaling}

Hard walls have no height that could enter the answer. The ground energy can depend only on $\hbar$, $m$ and $L$, and the one combination of these with the dimension of energy is $\hbar^2/(mL^2)$. Hence
\begin{equation}
E_1(L)=C\,\frac{\hbar^2}{mL^2},
\end{equation}
with $C$ a pure number. Differentiation gives
\begin{equation}
\frac{dE_1}{dL}=-2C\,\frac{\hbar^2}{mL^3}=-\frac{2E_1}{L}.
\end{equation}
The width changes by $-d$, so to first order in $d/L$
\begin{equation}
\Delta E\approx\left(-\frac{2E_1}{L}\right)(-d)=2E_1\frac{d}{L}.
\label{eq:linear}
\end{equation}
Whatever $C$ is, losing $2.83\%$ of the width raises the energy by about $5.66\%$.

To get a number in meV we need $C$. The simplest wave that vanishes at both walls has half a wavelength in the well, so $k=\pi/L$ and $E_1=\hbar^2k^2/2m=\pi^2\hbar^2/(2mL^2)$. With $\pi^2\hbar^2/2m=5612.4$ meV nm$^2$,
\begin{equation}
E_1\approx\frac{5612.4}{10^2}\ \text{meV}=56.12\ \text{meV},\qquad
\Delta E\approx 0.0566\times56.12\ \text{meV}=3.18\ \text{meV}.
\end{equation}
It remains to show that this wave is the ground state, and to remove the linear approximation.

\section{Exact solution of the model}

\subsection{The ground level}

Along the plane the electron is free, so the wave function is a plane wave in the plane times $\psi(z)$. The in-plane kinetic energy adds to the confinement energy $E$ and does not depend on $L$. For $0<z<L$,
\begin{equation}
-\frac{\hbar^2}{2m}\psi''=E\psi,\qquad \psi(0)=\psi(L)=0.
\end{equation}
There are three cases.

If $E<0$, put $q=\sqrt{-2mE}/\hbar$. The solution that vanishes at $z=0$ is $A\sinh qz$. Since $\sinh qL>0$, the second condition forces $A=0$.

If $E=0$, then $\psi''=0$, and the solution that vanishes at $z=0$ is $Az$. Again $\psi(L)=0$ forces $A=0$.

If $E>0$, put $k=\sqrt{2mE}/\hbar$. The solution is $A\sin kz$, and a nonzero $A$ requires $\sin kL=0$, so $kL=n\pi$ with $n=1,2,3,\dots$. The lowest level has $n=1$:
\begin{equation}
E_1(L)=\frac{\pi^2\hbar^2}{2mL^2}.
\end{equation}
This confirms the half-wave used in the estimate, with $C=\pi^2/2$.

\subsection{The shift}

Removing the layer replaces $L$ by $L-d$. Therefore
\begin{align}
\Delta E&=E_1(L-d)-E_1(L)
=\frac{\pi^2\hbar^2}{2m}\left[\frac{1}{(L-d)^2}-\frac{1}{L^2}\right]\nonumber\\
&=E_1(L)\left[\left(\frac{L}{L-d}\right)^2-1\right].
\label{eq:exact}
\end{align}
The reduced width is $10-0.283=9.717$ nm, and
\begin{equation}
E_1(L-d)=\frac{5612.4}{9.717^2}\ \text{meV}=59.441\ \text{meV}.
\end{equation}
Subtracting the original energy gives
\begin{equation}
\boxed{\Delta E=59.441-56.124=3.317\ \text{meV}\approx3.3\ \text{meV}}
\end{equation}
or $0.0033$ eV. Because the potential inside is flat, it makes no difference which wall has moved. A direct finite-element solution of the Schr\"odinger equation at the two widths also gives 3.317 meV.

\section{Comparison of the two results}

Let $x=d/L=0.0283$. Equation~\eqref{eq:exact} contains $(1-x)^{-2}$. Differentiating the geometric series $(1-x)^{-1}=1+x+x^2+x^3+x^4+\dots$ term by term gives $(1-x)^{-2}=1+2x+3x^2+4x^3+\dots$, so
\begin{equation}
\Delta E=E_1\left(2x+3x^2+4x^3+\dots\right).
\end{equation}
The first three terms are 3.177, 0.135 and 0.005 meV, with sum 3.317 meV. The scaling estimate is the first term. It is low by $0.140$ meV, or $4.2\%$ of the full shift, and nearly all of that is the quadratic term.

The same series describes an added monolayer if $x$ is replaced by $-x$. The energy then falls by $E_1(2x-3x^2+4x^3-\dots)=3.047$ meV. This is less than the rise, because the quadratic term has changed its role: $E_1(L)$ is convex, and the energy climbs more steeply as the well narrows. Equal numbers of missing and extra monolayers would therefore not leave the average local energy unchanged.

\section{What the shift means along a rough channel}

If the width varies from terrace to terrace, $E_1(L(x))$, with $x$ now a coordinate in the plane, suggests a potential for the in-plane motion. A thin terrace is then a step of height $\Delta E$. The length over which an in-plane wave responds to the step follows from $\hbar^2/(2m\ell^2)=\Delta E$:
\begin{equation}
\ell=\frac{\hbar}{\sqrt{2m\Delta E}}=13.1\ \text{nm}.
\end{equation}

Consider alternating thick and thin stripes, each of width $2b=40$ nm. Let $\varepsilon$ be the ground energy measured from $E_1(L)$, at zero momentum along the stripes. In this local model the wave numbers are
\begin{equation}
k=\frac{\sqrt{2m\varepsilon}}{\hbar},\qquad
\kappa=\frac{\sqrt{2m(\Delta E-\varepsilon)}}{\hbar}.
\end{equation}
The ground state has no nodes and is even about the centre of each stripe. It is $A\cos ks$ at distance $s$ from the centre of a thick stripe, and $B\cosh\kappa s'$ at distance $s'$ from the centre of a thin one. At the edge $s=s'=b$. Continuity of the function and of its slope, taken from thick to thin, requires
\begin{equation}
A\cos kb=B\cosh\kappa b,\qquad -kA\sin kb=-\kappa B\sinh\kappa b,
\end{equation}
where the minus sign on the right appears because $s'$ decreases in that direction. Dividing the second equation by the first,
\begin{equation}
k\tan kb=\kappa\tanh\kappa b.
\end{equation}
The lowest root is $\varepsilon=1.097$ meV. A two-dimensional numerical solution with real, abrupt monolayer steps gives 1.126 meV on the mesh used, which is about 0.003 meV above the converged value. For these stripes the two results agree to within $3\%$.

With hard walls and stripes of this width, the ground level of the sheet thus rises by about a third of $\Delta E$. The fraction depends on the stripe width and on the height of the step, so it changes when the barriers are finite. The electron spends more of its time in the thicker stripes, which lowers its mean potential energy, but gathering there costs some in-plane kinetic energy; the rise is the sum of the two. The value 3.3 meV compares two uniform regions; it is not the rise of every level in a sheet with patchy thickness.

Two energies show how strong the step is for a conducting channel. At 300 K, $k_BT=25.85$ meV, where $k_B$ is Boltzmann's constant. For a sheet density $n_s=5\times10^{11}$ cm$^{-2}$, the two-dimensional density of states $m/(\pi\hbar^2)$, including spin, gives a zero-temperature Fermi energy $\pi\hbar^2n_s/m=17.86$ meV. Both are several times $\Delta E$, so a typical carrier that meets the step head-on can cross it, with some chance of reflection. At a straight edge only the energy of motion normal to the edge counts, however. A carrier that approaches from the thick side at a grazing angle is therefore turned back even if its total energy exceeds $\Delta E$. The thermal and Fermi energies are also well below the hard-wall subband gap $E_2-E_1=4E_1-E_1=3E_1=168.4$ meV. The finite barriers treated below reduce this gap to roughly half, which leaves a smaller margin.

\section{Where the model fails}

\subsection{Finite barriers}

For wide, uniform regions, the largest correction found here comes from the walls. Take a barrier of height $V=0.25$ eV and barrier mass $m_b=0.092\,m_0$, rough typical values for AlGaAs, and keep $L$, $d$ and the well mass fixed. With $z$ measured from the centre, the even ground state is $A\cos kz$ inside and $Be^{-\kappa_b|z|}$ outside, where now $k=\sqrt{2mE}/\hbar$ and $\kappa_b=\sqrt{2m_b(V-E)}/\hbar$. At $z=L/2$, $\psi$ must be continuous, and so must $\psi'/m$ with the local mass, so that the probability current is conserved:
\begin{equation}
A\cos\frac{kL}{2}=Be^{-\kappa_bL/2},\qquad
-\frac{k}{m}A\sin\frac{kL}{2}=-\frac{\kappa_b}{m_b}Be^{-\kappa_bL/2}.
\end{equation}
Division gives
\begin{equation}
\frac{k}{m}\tan\frac{kL}{2}=\frac{\kappa_b}{m_b}.
\end{equation}
The lowest roots are 30.539 meV for 10 nm and 31.850 meV for 9.717 nm. The rise is 1.311 meV, or $0.395$ of the hard-wall value.

The reduction can be traced. Define an effective width by $E=\pi^2\hbar^2/(2mL_{\rm eff}^2)$. The two energies give $L_{\rm eff}=\sqrt{5612.4/30.539}=13.56$ nm and $\sqrt{5612.4/31.850}=13.27$ nm. The wave spreads into the barriers, yet the effective width still shrinks by nearly $d$. By Eq.~\eqref{eq:linear} the shift then varies as $E/L_{\rm eff}\propto L_{\rm eff}^{-3}$, and $(10/13.56)^3=0.40$ accounts for the ratio.

\subsection{Nonparabolic band and transverse field}

A two-band model with gap $E_g$ and coupling $c$ has energies given by $E(E+E_g)=c^2$. Choosing $c^2=E_g\hbar^2k^2/2m$ recovers the mass $m$ at small $k$, so
\begin{equation}
E\left(1+\frac{E}{E_g}\right)=\frac{\hbar^2k^2}{2m}.
\end{equation}
With the room-temperature gap $E_g=1.42$ eV, and $k=\pi/L$ retained as an estimate, the hard-wall rise becomes 3.076 meV, about $7\%$ lower; the low-temperature gap of 1.519 eV gives 3.090 meV.

A transverse field $F=0.02$ MV/cm, a modest value for a channel, adds a potential energy $eFz$, held fixed when the layer is removed. The centre of the well moves by $d/2$, which changes the mean potential energy by $eFd/2=0.283$ meV. In the hard-wall well the rise is 3.042 meV if the layer is lost at the high-energy wall and 3.608 meV if it is lost at the low-energy wall. Both lie 0.008 meV above $3.317\mp0.283$ meV. The reason is the second-order lowering of the ground level by the field: it contains squared matrix elements of $z$, proportional to $L^2$, divided by level spacings proportional to $L^{-2}$. It therefore varies as $L^4$ and is weaker in the thinner well.

\subsection{The real channel}

The width, mass and monolayer thickness used here are ordinary for a GaAs well. The mass $0.067\,m_0$ is the low-temperature value; with about $0.063\,m_0$, closer to 300 K, the hard-wall rise is 3.5 meV and the finite-well rise stays near 1.3 meV. Of the assumptions tested here for wide, uniform regions, the impenetrable wall changes the shift most: with the barrier above and no transverse field, the shift is about 1.3 meV instead of 3.3 meV. The corrections for band shape and field were each calculated with hard walls and should not simply be added to that value. Intermixing of the barrier and well materials at the interface is left out altogether. The 3.3 meV result is thus a property of the hard-wall model, and compared with the finite well without a field it overstates the effect of one monolayer by a factor of about 2.5. The factor depends on the barrier: it runs from about 2.7 for $V=0.20$ eV, $m_b=0.088\,m_0$ to about 2.4 for $V=0.30$ eV, $m_b=0.098\,m_0$. A transverse field makes it larger if the layer is lost at the high-energy wall and smaller if it is lost at the low-energy wall, and the change is not small. At 0.02 MV/cm the finite-well rise is about 1.05 meV at the high-energy wall and 1.6 meV at the low-energy wall. A sheet of $5\times10^{11}$ cm$^{-2}$ supplied from one side carries a field $en_s/\epsilon\approx0.07$ MV/cm at the doped wall, for $\epsilon=12.9\,\epsilon_0$, and about half that on average; a uniform 0.035 MV/cm gives about 0.9 and 1.9 meV. The value 1.3 meV therefore applies to a nearly symmetric well. The main computed values are collected in the numerical output below.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Effective mass: 0.067 m0
Original width: 10.000 nm
Monolayer removed: 0.283 nm
Reduced width: 9.717 nm
pi^2 hbar^2/(2m): 5612.4 meV nm^2
Original ground energy: 56.124 meV
Reduced-width ground energy: 59.441 meV
Hard-wall energy rise: 3.317 meV
Hard-wall energy rise, converted: 0.003317 eV
Finite-element energy rise: 3.317 meV
Relative thickness change d/L: 0.0283 (no unit)
Linear term of rise: 3.177 meV
Quadratic term of rise: 0.135 meV
Cubic term of rise: 0.0051 meV
Energy fall if monolayer is added: 3.047 meV
Gap to second subband: 168.4 meV
Lateral length hbar/sqrt(2m rise): 13.1 nm
Width of each alternating stripe: 40.0 nm
Striped-sheet rise, local model: 1.097 meV
Striped-sheet rise, 2D solution: 1.126 meV
Rough barrier height: 0.25 eV
Rough barrier mass: 0.092 m0
Finite-barrier ground energy: 30.539 meV
Finite-barrier thin-well energy: 31.850 meV
Finite-barrier energy rise: 1.311 meV
Finite/hard-wall rise ratio: 0.395 (no unit)
Rough band gap: 1.42 eV
Nonparabolic ground energy: 54.065 meV
Nonparabolic energy rise: 3.076 meV
Rough transverse field: 0.02 MV/cm
Field term eFd/2: 0.283 meV
Rise, layer lost at high-energy wall: 3.042 meV
Rise, layer lost at low-energy wall: 3.608 meV
Temperature: 300 K
Thermal energy kT: 25.85 meV
Rough sheet density: 5.0e+11 cm^-2
Zero-temperature Fermi energy: 17.86 meV
\end{verbatim}
